# Surface Dirac Cone of the Four-Band Bi2Se3 Model with a Hard Wall

In the four-band model of an inverted insulator defined below, a surface state must be built from solutions that decay away from the surface. One decaying exponential is not enough, because a single exponential cannot vanish at a wall. Even when a cone is assumed, its energy, velocity and range in momentum remain unknown. All of these follow from the wall condition.

## Model and theorem

The crystal fills $z>0$, and the wave function satisfies $\psi(0)=0$ and decays as $z\to\infty$. The in-plane momentum $(k_x,k_y)$ is conserved, $k\ge 0$ is its magnitude, and $k_z=-i\partial_z$. The Hamiltonian is

$$
\begin{aligned}
H={}&C+D_1k_z^2+D_2k^2+(M_0-B_1k_z^2-B_2k^2)\tau_z\\
&+A_1k_z\tau_y+A_2(k_y\sigma_x-k_x\sigma_y)\tau_x .
\end{aligned}
$$

The Pauli matrices $\tau$ act on two orbitals of opposite parity. The matrices $\sigma$ act on the Kramers label, which is a total-angular-momentum label and not pure electron spin. All parameters are real, $A_1,A_2,B_1\neq0$, and $|D_1|\neq|B_1|$. The last assumption keeps the equation of second order in both orbital components, so that both can be set to zero at the wall.

Define

$$
\delta=\frac{D_1}{B_1},\qquad \eta=\operatorname{sgn}(A_1B_1),\qquad
\sigma_t=\boldsymbol\sigma\cdot(\hat z\times\hat k),
$$

and let $s=\pm1$ be the eigenvalue of $\sigma_t$. At $k=0$ the direction $\hat k$ may be chosen freely.

**Theorem.** At given $k$ and $s$ there is a bound surface state if and only if

$$
|D_1|<|B_1|\quad\text{and}\quad P_s(k)>0,
$$

$$
P_s(k)=\frac{1}{B_1}\left[M_0-B_2k^2-\frac{s\eta\delta A_2k}{\sqrt{1-\delta^2}}\right].
$$

It is then unique, with energy

$$
E_s(k)=C+\delta M_0+(D_2-\delta B_2)k^2+s\eta A_2\sqrt{1-\delta^2}\,k ,
$$

and its two decay constants are

$$
\lambda_{1,2}=\frac S2\pm\sqrt{\frac{S^2}{4}-P_s(k)},\qquad
S=\frac{|A_1|}{\sqrt{B_1^2-D_1^2}} .
$$

No expansion in $k$ is made within this model. At $k=0$ the second condition reads $M_0/B_1>0$. This is band inversion along $k_z$: the coefficient $M_0-B_1k_z^2$ changes sign at $k_z^2=M_0/B_1$. Inversion alone is not sufficient, since $|D_1|<|B_1|$ is also needed.

**Remark (another form of the model).** The same model is often written with $A_1k_z\sigma_z\tau_x+A_2(k_x\sigma_x+k_y\sigma_y)\tau_x$. To connect the two, use the identity $e^{i\pi G/4}Xe^{-i\pi G/4}=iGX$, valid when $G^2=1$ and $GX=-XG$. With $G=\sigma_z\tau_z$ it sends $\tau_y$ to $i\sigma_z\tau_z\tau_y=\sigma_z\tau_x$, while $\sigma_x\tau_x$ and $\sigma_y\tau_x$ commute with $G$ and are unchanged. A subsequent rotation by $e^{-i\pi\sigma_z/4}$ sends $\sigma_x\to\sigma_y$ and $\sigma_y\to-\sigma_x$, so $k_y\sigma_x-k_x\sigma_y$ becomes $k_x\sigma_x+k_y\sigma_y$. The spectra agree, but the matrices named $\sigma$ differ. For $k$ along $x$, the present $\sigma_y$ becomes $\sigma_y\tau_z$ in the other form.

## Lemma 1: reduction to two components

**Claim.** $H$ splits into two $2\times2$ problems labelled by $s$.

**Proof.** Since $\hat z\times\hat k=(-k_y,k_x)/k$,

$$
k\sigma_t=-k_y\sigma_x+k_x\sigma_y ,
$$

and the last term of $H$ is $-A_2k\,\sigma_t\tau_x$. No other term contains $\sigma$, so $\sigma_t$ commutes with $H$ and may be replaced by $s$. Set

$$
p=-sA_2k,\qquad M=M_0-B_2k^2,\qquad e=E-C-D_2k^2 .
$$

With $k_z^2=-\partial_z^2$, the equation $(H-E)\psi=0$ becomes

$$
K\psi''-iA_1\tau_y\psi'+N\psi=0, \tag{1}
$$

$$
K=B_1\tau_z-D_1,\qquad N=M\tau_z+p\tau_x-e .
$$

This proves the claim. $\square$

For $\psi=u\,e^{-\lambda z}$ each derivative gives $-\lambda$, hence

$$
Q(\lambda)u=0,\qquad Q(\lambda)=\lambda^2K+iA_1\lambda\tau_y+N. \tag{2}
$$

## Lemma 2: two exponentials, one spinor

**Claim.** A bound state has the form $\psi=u\,f(z)$ with a constant spinor $u$. Up to normalization, $f=e^{-\lambda_1z}-e^{-\lambda_2z}$, or $f=z\,e^{-\lambda z}$ if the two roots coincide.

**Proof.** The determinant of $a_0+\mathbf a\cdot\boldsymbol\tau$ is $a_0^2-\mathbf a\cdot\mathbf a$. Here $a_0=-(e+D_1\lambda^2)$ and $\mathbf a=(p,\,iA_1\lambda,\,M+B_1\lambda^2)$. Setting the determinant of $Q$ to zero gives

$$
(e+D_1\lambda^2)^2=(M+B_1\lambda^2)^2-A_1^2\lambda^2+p^2,
$$

or, collecting powers,

$$
\begin{aligned}
(B_1^2-D_1^2)\lambda^4&+(2MB_1-2eD_1-A_1^2)\lambda^2\\
&+M^2+p^2-e^2=0. \tag{3}
\end{aligned}
$$

The leading coefficient is nonzero. The four roots come in pairs $\pm\lambda$, so at most two have positive real part.

For a root $\lambda\ne0$ the null space of $Q(\lambda)$ is one-dimensional. A two-dimensional null space would require $Q=0$, and thus $A_1\lambda=0$, which is excluded. If there is only one decaying root, the only decaying solution is $u\,e^{-\lambda z}$, which does not vanish at $z=0$.

If there are two distinct decaying roots, the general decaying solution is $c_1u_1e^{-\lambda_1z}+c_2u_2e^{-\lambda_2z}$. The wall requires $c_1u_1+c_2u_2=0$. Neither coefficient can vanish without the other, so $u_1$ and $u_2$ are parallel. They may be taken equal, and then $c_2=-c_1$.

If the two roots coincide, the decaying solutions have the form $(w+uz)e^{-\lambda z}$. The wall sets $w=0$. $\square$

## Lemma 3: two matrix equations

**Claim.** Let $S=\lambda_1+\lambda_2$ and $P=\lambda_1\lambda_2$. For a bound state,

$$
(SK+iA_1\tau_y)u=0, \tag{4}
$$

$$
(N-PK)u=0. \tag{5}
$$

Conversely, if (4) and (5) hold for some $u\ne0$, then $u f(z)$ solves (1) whenever $f''+Sf'+Pf=0$.

**Proof.** For distinct roots, subtract the two equations (2):

$$
[Q(\lambda_1)-Q(\lambda_2)]u=(\lambda_1-\lambda_2)[(\lambda_1+\lambda_2)K+iA_1\tau_y]u=0 .
$$

Division by $\lambda_1-\lambda_2$ gives (4). In the next combination the $\tau_y$ terms cancel:

$$
[\lambda_2Q(\lambda_1)-\lambda_1Q(\lambda_2)]u=(\lambda_2-\lambda_1)[N-\lambda_1\lambda_2K]u=0 .
$$

Division by $\lambda_2-\lambda_1$ gives (5).

For a double root insert $\psi=u\,z\,e^{-\lambda z}$ in (1), with $\psi'=u(1-\lambda z)e^{-\lambda z}$ and $\psi''=u(\lambda^2z-2\lambda)e^{-\lambda z}$. The terms without a factor $z$ give $(2\lambda K+iA_1\tau_y)u=0$, which is (4) with $S=2\lambda$. The terms proportional to $z$ give $Q(\lambda)u=0$. Replacing $iA_1\tau_yu$ there by $-2\lambda Ku$ leaves $(N-\lambda^2K)u=0$, which is (5) with $P=\lambda^2$.

For the converse, (4) gives $-iA_1\tau_yu=SKu$ and (5) gives $Nu=PKu$. Equation (1) for $uf$ becomes

$$
(f''+Sf'+Pf)\,Ku=0 ,
$$

which holds by the assumption on $f$. $\square$

## Proof of the theorem

**The sum of the decay constants.** Write $u=(a,b)^T$. With $K=\operatorname{diag}(B_1-D_1,\,-B_1-D_1)$ and $i\tau_y=\begin{pmatrix}0&1\\-1&0\end{pmatrix}$, equation (4) reads

$$
S(B_1-D_1)a+A_1b=0,\qquad A_1a+S(B_1+D_1)b=0 .
$$

If $a=0$, the first row gives $b=0$, so $a\neq0$. The first row gives $b=-S(B_1-D_1)a/A_1$, and the second then gives

$$
S^2=\frac{A_1^2}{B_1^2-D_1^2}.
$$

Both roots decay, so $\operatorname{Re}S>0$. If $|D_1|>|B_1|$, $S$ would be imaginary, which is a contradiction. Hence $|D_1|<|B_1|$, and $S$ is the positive square root stated in the theorem.

The component ratio is

$$
r=\frac ba=-\frac{S B_1(1-\delta)}{A_1}=-\eta\sqrt{\frac{1-\delta}{1+\delta}},
$$

where $S=|A_1|/(|B_1|\sqrt{1-\delta^2})$ was used. The normalized spinor is therefore

$$
u=\frac1{\sqrt2}\begin{pmatrix}\sqrt{1+\delta}\\-\eta\sqrt{1-\delta}\end{pmatrix}. \tag{6}
$$

It depends neither on $k$ nor on $s$.

**The product and the energy.** Divide the first row of (5) by $a$. Divide the second row by $b$ and reverse its sign. The results are

$$
M-e+pr=P(B_1-D_1),\qquad M+e-\frac pr=P(B_1+D_1).
$$

From the ratio found above,

$$
r-\frac1r=\frac{2\eta\delta}{\sqrt{1-\delta^2}},\qquad
r+\frac1r=-\frac{2\eta}{\sqrt{1-\delta^2}} .
$$

Half the sum of the two rows gives

$$
P=\frac1{B_1}\left[M+\frac{\eta\delta p}{\sqrt{1-\delta^2}}\right].
$$

Half their difference, second minus first, gives

$$
e=D_1P-\frac{\eta p}{\sqrt{1-\delta^2}}
=\delta M-\frac{\eta p(1-\delta^2)}{\sqrt{1-\delta^2}}
=\delta M-\eta p\sqrt{1-\delta^2}.
$$

Inserting $p=-sA_2k$, $M=M_0-B_2k^2$ and $E=e+C+D_2k^2$ gives the stated $P_s$ and $E_s$. Both are fixed uniquely.

**Existence.** The decay constants solve $\lambda^2-S\lambda+P=0$ with real $S$ and $P$. If both have positive real part, they are either two positive numbers or a conjugate pair. In both cases $P>0$. Conversely, let $S>0$ and $P>0$. Real roots have equal sign and positive sum, so both are positive. Complex roots have real part $S/2>0$. The solution of $f''+Sf'+Pf=0$ with $f(0)=0$ then decays, and Lemma 3 makes $uf$ a bound state. $\blacksquare$

## Remarks on the cone

**Effective Hamiltonian.** Since $k\sigma_t=k_x\sigma_y-k_y\sigma_x$, both branches are contained in

$$
H_{\rm surf}=C+\delta M_0+(D_2-\delta B_2)k^2+v(k_x\sigma_y-k_y\sigma_x),
$$

$$
v=\eta A_2\sqrt{1-\delta^2},
$$

where $v$ is $\hbar$ times the velocity at the Dirac point. The label $\sigma_t$ is perpendicular to the in-plane momentum and opposite on the two branches. At $k=0$ the branches form a Kramers pair.

The spinor (6) explains the reduced velocity. It has $\langle\tau_z\rangle=\delta$ and $\langle\tau_x\rangle=-\eta\sqrt{1-\delta^2}$. The in-plane coupling $-A_2k\sigma_t\tau_x$ therefore acts with strength $v=-A_2\langle\tau_x\rangle$. Particle-hole asymmetry along $z$ polarizes the state towards one orbital. This moves the Dirac point away from $C$ and lowers the speed.

For a crystal filling $z<0$, the reflection $z\to-z$ restores the present geometry with $A_1\to-A_1$. Thus $\eta$ and $v$ change sign: opposite faces have opposite helicity.

**Position in the gap.** Equation (3) has the four roots $\pm\lambda_1,\pm\lambda_2$, whose squares have product $P^2$. Therefore

$$
M^2+p^2-e^2=(B_1^2-D_1^2)P^2>0 . \tag{7}
$$

At $k_z=0$ the bulk levels are $e=\pm\sqrt{M^2+p^2}$, and the surface level lies between them. It also coincides with no bulk level at another real $k_z$, since that would require an imaginary root $\lambda$. Each bulk band is continuous in $k_z$, so one lies entirely above the surface level and the other entirely below, at the same in-plane momentum.

**End of a branch.** As $P_s\to0^+$, the smaller decay constant tends to zero and the state spreads into the bulk. Equation (7) shows that its energy then meets a bulk level at $k_z=0$. The end point satisfies

$$
B_2k^2+\frac{s\eta\delta A_2}{\sqrt{1-\delta^2}}k-M_0=0. \tag{8}
$$

If $M_0/B_1>0$ and $B_2/B_1>0$, the two roots have negative product, so each branch runs from $k=0$ to a single end point at positive $k$. For $\delta\ne0$ the two branches end at different momenta.

**What fails when $|D_1|>|B_1|$.** The coefficients of $k_z^2$ for the two orbitals, $D_1-B_1$ and $D_1+B_1$, then have the same sign. At large $k_z$ both bulk bands therefore go to $+\infty$ if $D_1>0$, or to $-\infty$ if $D_1<0$. For $D_1>0$ the lower band, being continuous, takes every energy above its minimum, so its range contains that of the upper band; for $D_1<0$ the roles are reversed. The bands may stay separated at each $k_z$, but no gap remains in the spectrum taken over all $k_z$. The inversion coefficient may still change sign, but a hard-wall bound state is absent.

**Limits.** For $D_1=0$ the Dirac point is at $C$, $v=\eta A_2$, and both branches end together. If in addition $B_1\to0$ with $M_0/B_1>0$ at $k=0$, then $S\to\infty$, the larger constant behaves as $|A_1/B_1|$, and the smaller tends to $P/S=|M_0/A_1|$. The quadratic term thus supplies the short length over which the wave function rises from zero at the wall.

## Proposition: profile and depth

**Claim.** For distinct roots the normalized density is

$$
|\psi(z)|^2=\frac{2PS}{|S^2-4P|}\left|e^{-\lambda_1z}-e^{-\lambda_2z}\right|^2 ,
$$

and in all cases the mean depth is

$$
\langle z\rangle=\frac{S}{2P}+\frac1S. \tag{9}
$$

**Proof.** Direct integration gives

$$
\int_0^\infty f^2dz=\frac1{2\lambda_1}+\frac1{2\lambda_2}-\frac2S
=\frac S{2P}-\frac2S=\frac{S^2-4P}{2PS}.
$$

With $\lambda_1^2+\lambda_2^2=S^2-2P$,

$$
\begin{aligned}
\int_0^\infty zf^2dz&=\frac1{4\lambda_1^2}+\frac1{4\lambda_2^2}-\frac2{S^2}
=\frac{S^2-2P}{4P^2}-\frac2{S^2}\\
&=\frac{(S^2-4P)(S^2+2P)}{4P^2S^2}.
\end{aligned}
$$

For real roots $|f|^2=f^2$. For a conjugate pair $f$ is imaginary and $|f|^2=-f^2$, so both integrals change sign. This gives the absolute value in the normalization and leaves the ratio unchanged. The ratio is $(S^2+2P)/(2PS)$, which is (9). For a double root $f=z\,e^{-Sz/2}$, the integrals are $2/S^3$ and $6/S^4$. Their ratio $3/S$ agrees with (9) at $P=S^2/4$. $\square$

When $S^2>4P$, the state is a difference of two real exponentials: its density rises from zero, has one maximum and then decays. When $S^2<4P$, the density is proportional to $e^{-Sz}\sin^2(qz)$, with $q=\sqrt{P-S^2/4}$, and has repeated zeros. The energy $E_s$ depends on $A_1$ only through the sign $\eta$, so the same dispersion formula holds for either profile. A single branch contains both kinds only if $P_s(k)$ crosses $S^2/4$ along it. This happens, for example, when $P_s(0)>S^2/4$ and the branch has an end point, where $P_s\to0$.

## Worked example

Take round model parameters, not fitted to a material: $C=0$, $M_0=0.4$ eV, $A_1=4.8$ and $A_2=3.0$ eV Å, $B_1=10$, $B_2=30$, $D_1=2.8$ and $D_2=10$ eV Å$^2$. Then $\delta=0.28$, $\sqrt{1-\delta^2}=0.96$ and $\eta=+1$. Both existence conditions hold at $k=0$.

The Dirac energy is $0.28\times0.4=0.112$ eV, inside the gap of the bulk bands at $k=0$, which runs from $-0.4$ to $0.4$ eV over all $k_z$. The gap taken over all momenta is narrower, from about $-0.21$ to $0.38$ eV, with both edges at $k_z=0$ and nonzero $k$; the Dirac point lies inside it as well. The slope is $v=3.0\times0.96=2.88$ eV Å, or a velocity of $4.38\times10^5$ m/s. The decay constants follow from

$$
S=\frac{4.8}{10\times0.96}=0.5\ \text{Å}^{-1},\qquad
P=\frac{0.4}{10}=0.04\ \text{Å}^{-2},
$$

$$
\lambda_{1,2}=0.25\pm\sqrt{0.0625-0.04}=0.4,\ 0.1\ \text{Å}^{-1}.
$$

The decay lengths are 2.5 and 10 Å, and the mean depth is $0.5/0.08+1/0.5=8.25$ Å. The shorter length is of the order of an interatomic distance, so for a real crystal the profile next to the wall would lie at the edge of what a continuum model can describe.

At $k=0.04$ Å$^{-1}$ the quadratic coefficient is $10-0.28\times30=1.6$ eV Å$^2$, and

$$
E_\pm=0.112+0.00256\pm0.1152\ \text{eV},
$$

so $E_+=0.2298$ eV and $E_-=-0.0006$ eV. The products differ:

$$
P_\pm=\frac{0.4-0.048\mp0.035}{10}=0.0317,\ 0.0387\ \text{Å}^{-2}.
$$

The mean depths are 9.89 Å for $s=+1$ and 8.46 Å for $s=-1$. The upper branch penetrates farther because its $P$ is smaller while $S$ is common to both. Equation (8), $30k^2\pm0.875k-0.4=0$ in these units, puts the end points at 0.102 Å$^{-1}$ for $s=+1$ and 0.131 Å$^{-1}$ for $s=-1$.

Reducing $A_1$ to 1.92 eV Å gives $S=0.2$ Å$^{-1}$ and, at $k=0$, $\lambda=0.1\pm0.173i$ Å$^{-1}$. At $A_1=3.84$ eV Å there is a double root, $\lambda=0.2$ Å$^{-1}$. Both cases have mean depth 7.5 Å: the two terms in (9) are 2.5 and 5 Å in the first case, and 5 and 2.5 Å in the second.

The numerical check diagonalizes the four-band Hamiltonian in a 240 Å slab with two hard walls, without using the derived formulas to construct the states. It tests the energies, densities and depths. It finds four gap states, two per face, at $k=0.09$ Å$^{-1}$, two at 0.115 Å$^{-1}$, between the end points, and none at 0.15 Å$^{-1}$.

## Range of validity

The theorem concerns a half-space, a wall at which all components vanish, and constant parameters up to that wall. In a thin slab the states on opposite faces overlap and can open a gap at the Dirac point. A surface potential or another boundary condition changes the matching in Lemma 2, so the formulas for $E_s$ and $P_s$ need not survive. The dispersion holds for all $k$ on a branch of this Hamiltonian, but the Hamiltonian itself is a small-momentum model. Its end points describe a crystal only if they lie where the omitted higher powers of momentum are small.

## Calculated quantities

```
Inputs: C, M0 = 0.0, 0.4 eV
A1, A2 = 4.8, 3.0 eV angstrom
B1, B2 = 10.0, 30.0 eV angstrom^2
D1, D2 = 2.8, 10.0 eV angstrom^2
delta = D1/B1 = 0.28; sqrt(1-delta^2) = 0.96
Bulk gap edges at k=0: -0.4000, 0.4000 eV
Dirac energy, formula: 0.112000 eV
Dirac energy, slab: 0.112000 eV
S = 0.5000 1/angstrom; P = 0.0400 1/angstrom^2
Decay constants at k=0: 0.4000, 0.1000 1/angstrom
Decay lengths at k=0: 2.500, 10.000 angstrom
Mean depth, formula: 8.2500 angstrom
Mean depth, slab: 8.2500 angstrom
hbar times velocity v = 2.8800 eV angstrom
Dirac velocity = 4.3755e+05 m/s
Quadratic coefficient D2-delta*B2 = 1.600 eV angstrom^2
At k = 0.040 1/angstrom: bulk edges -0.35589, 0.38789 eV
s=+1: E formula 0.229760, slab 0.229760 eV
s=+1: P = 0.031700 1/angstrom^2
s=+1: decay constants 0.42550, 0.07450 1/angstrom
s=+1: depth formula 9.8864, slab 9.8864 angstrom
s=+1: branch ends at k = 0.10180 1/angstrom
s=-1: E formula -0.000640, slab -0.000640 eV
s=-1: P = 0.038700 1/angstrom^2
s=-1: decay constants 0.40427, 0.09573 1/angstrom
s=-1: depth formula 8.4599, slab 8.4599 angstrom
s=-1: branch ends at k = 0.13097 1/angstrom
Slab gap states (both faces) at k=0.090 1/angstrom: 4
Slab gap states (both faces) at k=0.115 1/angstrom: 2
Slab gap states (both faces) at k=0.150 1/angstrom: 0
M0=+0.4 eV, B1=+10 eV angstrom^2: 4 gap states at k=0
M0=+0.4 eV, B1=-10 eV angstrom^2: 0 gap states at k=0
M0=-0.4 eV, B1=+10 eV angstrom^2: 0 gap states at k=0
M0=-0.4 eV, B1=-10 eV angstrom^2: 4 gap states at k=0
A1=1.92 eV angstrom: lambda = 0.1000 +- 0.1732 i 1/angstrom
A1=1.92: depth formula 7.5000, slab 7.5000 angstrom
A1=3.84 eV angstrom: double root lambda = 0.2000 1/angstrom
A1=3.84: depth formula 7.5000, slab 7.5000 angstrom
D1=12.0 eV angstrom^2 (above B1): most decaying roots in band: 1
D1=2.8 eV angstrom^2: decaying roots at Dirac energy: 2
Slab thickness = 240 angstrom; polynomials = 80
Largest energy difference, formula to slab: 1.1e-15 eV
Largest density difference: 5.0e-15 1/angstrom
```
